# Why a Single Transmission Energy Stops Open-Circuit Electronic Heat Flow: verification in Python

```python
# RESULT UNDER TEST: for elastic transport between a hot and a cold reservoir,
# the open-circuit electronic heat conductance is
#     K = G * Var(E) / (e^2 T),   with Seebeck coefficient S = -<E - mu> / (e T).
# Mean and variance use the weight (transmission) * (-df/dE).  One transmitted
# energy has Var = 0, so K = 0 with S finite; any spread of energies gives K > 0.
# Symbols: G electrical conductance, T temperature, mu chemical potential (zero
# of energy here), f Fermi function, w full width of a box-shaped window.
# Energies are in eV; then G0 * (integral in eV^2) is a heat flow in watts.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar = const.e, const.h, const.hbar
kB = const.k / e                    # eV/K
G0 = 2 * e**2 / h                   # conductance quantum with spin, S
T = 300.0                           # K
kT = kB * T
width, length, thick = 1e-6, 20e-9, 3e-9      # channel, m
mass = 0.2 * const.m_e
E0 = 0.060                          # window centre above mu, eV
Ec = 0.010                          # band edge above mu, eV
mobility = 0.1                      # m^2/(V s)
kappa_lattice = 10.0                # W/(m K)
gap = 1.3                           # eV
leak = 0.01                         # transmission outside the window

gx, gw = np.polynomial.legendre.leggauss(20)


def gauss(a, b, panels):
    """Composite Gauss-Legendre nodes and weights on [a, b]."""
    edges = np.linspace(a, b, panels + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[:-1] + edges[1:])[:, None] / 2
    return (mid + half * gx).ravel(), (half * gw).ravel()


def modes(E):
    """Number of transverse modes of the parabolic 2D band, per spin."""
    return width * np.sqrt(2 * mass * e * np.maximum(E - Ec, 0)) / (np.pi * hbar)


def band(lo, hi, panels=4):
    """Energies and mode-weighted steps; E = Ec + u^2 removes the edge root."""
    u, du = gauss(np.sqrt(max(lo - Ec, 0)), np.sqrt(hi - Ec), panels)
    E = Ec + u**2
    return E, modes(E) * 2 * u * du


def box(w):
    return band(E0 - w / 2, E0 + w / 2)


def thermal(E):
    """-df/dE at mu = 0 and temperature T, in 1/eV."""
    return expit(E / kT) * expit(-E / kT) / kT


def linear(E, wt):
    """Derived formulas: G (S), S (V/K), variance (eV^2), K (W/K)."""
    g = wt * thermal(E)
    mean = np.sum(g * E) / np.sum(g)
    var = np.sum(g * (E - mean)**2) / np.sum(g)
    G = G0 * np.sum(g)
    return G, -mean / T, var, G * var / T


def occupation_difference(E, bias, Th, Tc):
    return expit(-(E - bias / 2) / (kB * Th)) - expit(-(E + bias / 2) / (kB * Tc))


def open_circuit(E, wt, Th, Tc):
    """Root search for zero current; returns mu_hot - mu_cold (eV), heat (W)."""
    def current(b):
        return np.sum(wt * occupation_difference(E, b, Th, Tc))
    b = brentq(current, -0.5, 0.5, xtol=1e-15)
    df = occupation_difference(E, b, Th, Tc)
    return b, G0 * np.sum(wt * df * (E - b / 2))


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b)


# Mode number against a direct count of hard-wall transverse levels
n = np.arange(1, 2000)
levels = (hbar * np.pi * n / width)**2 / (2 * mass * e)
assert abs(np.sum(levels < E0 - Ec) - modes(E0)) <= 1

full = band(Ec, Ec + 1.5, 400)
# Linear formulas against zero-current root search with full Fermi functions
for E, wt in [box(0.005), box(0.020), box(0.100), full]:
    G, S, var, K = linear(E, wt)
    b, Q = open_circuit(E, wt, T + 0.5, T - 0.5)
    close(b, S * 1.0, 1e-3)         # V_hot - V_cold = -b/e, so S = b/(e dT)
    close(Q, K * 1.0, 1e-3)
    df = occupation_difference(E, 0.0, T + 0.5, T - 0.5)
    close(G0 * np.sum(wt * df * E), K + G * S**2 * T, 1e-3)   # short circuit
    # electrical conductance from a small bias at equal temperatures
    dfb = occupation_difference(E, 1e-4, T, T)
    close(G0 * np.sum(wt * dfb) / 1e-4, G, 1e-4)

# Nearly single energy, large temperature difference: voltage law, no heat
Th, Tc = 400.0, 300.0
E, wt = box(1e-5)
b_big, Q_big = open_circuit(E, wt, Th, Tc)
close(b_big, -E0 * (Th - Tc) / ((Th + Tc) / 2), 1e-5)
Q_short = G0 * np.sum(wt * occupation_difference(E, 0.0, Th, Tc) * E)
assert abs(Q_big / Q_short) < 1e-7
close(open_circuit(*box(0.002), Th, Tc)[1] / open_circuit(*box(0.001), Th, Tc)[1],
      8.0, 0.01)

# Any spread leaks from hot to cold: random transmissions, large difference
rng = np.random.default_rng(1)
for _ in range(20):
    E = np.sort(rng.uniform(-0.2, 0.3, 12))
    wt = rng.uniform(0.0, 1.0, 12)
    b, Q = open_circuit(E, wt, Th, Tc)
    cross = (b / 2 / Th + b / 2 / Tc) / (1 / Th - 1 / Tc)
    terms = wt * (E - cross) * occupation_difference(E, b, Th, Tc)
    assert np.all(terms >= -1e-16) and Q > 0
    close(Q, G0 * np.sum(terms), 1e-8)

# Two sharp lines
E, wt = np.array([0.040, 0.080]), np.array([1e-3, 2e-3])
g1, g2 = wt * thermal(E)
close(open_circuit(E, wt, T + 0.5, T - 0.5)[1],
      G0 * g1 * g2 / (g1 + g2) * (E[1] - E[0])**2 / T, 1e-3)

# Narrow box: cubic law
w = 0.001
close(open_circuit(*box(w), T + 0.5, T - 0.5)[1],
      G0 * modes(E0) * thermal(E0) * w**3 / (12 * T), 0.01)

# Narrow Lorentzian: variance linear in its full width
gamma = 2e-6
smax = np.arcsinh(2 / gamma)
s, ds = gauss(-smax, smax, 200)
E, wt = E0 + gamma / 2 * np.sinh(s), gamma / 2 * ds / np.cosh(s)
close(linear(E, wt)[2], gamma / (2 * np.pi * thermal(E0)), 0.01)

# Constant transmission: Wiedemann-Franz value
E, wt = gauss(-1.5, 1.5, 200)
var_WF = np.pi**2 / 3 * kT**2
close(open_circuit(E, wt, T + 0.5, T - 0.5)[1], G0 * var_WF / T, 1e-3)

# ---------------- worked example ----------------
print(f"Temperature: {T:.0f} K; thermal energy kT: {kT*1e3:.2f} meV")
print(f"Channel width, length, thickness: {width*1e9:.0f}, {length*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"Effective mass: {mass/const.m_e:.2f} electron masses; valleys: 1")
print(f"Window centre above mu: {E0*1e3:.0f} meV; above band edge: {(E0-Ec)*1e3:.0f} meV")
print(f"Modes per spin at window centre: {modes(E0):.1f}")
print(f"-df/dE at window centre: {thermal(E0):.3f} 1/eV")
print(f"Seebeck coefficient, single-energy limit: {-E0/T*1e6:.1f} uV/K")
print("Columns: width meV | G mS | S uV/K | rms spread meV | K pW/K | Lorenz/WF | S^2 G pW/K^2 | S^2GT/K")
rows = [(f"{w*1e3:.0f}", box(w)) for w in (0.002, 0.005, 0.010, 0.020, 0.050, 0.100)]
for name, (E, wt) in rows + [("no filter", full)]:
    G, S, var, K = linear(E, wt)
    print(f"{name:>9} | {G*1e3:.4f} | {S*1e6:.1f} | {np.sqrt(var)*1e3:.3f} | {K*1e12:.4g}"
          f" | {var/var_WF:.3g} | {S*S*G*1e12:.3g} | {S*S*G*T/K:.4g}")

w = 0.020
E, wt = box(w)
G, S, var, K = linear(E, wt)
print(f"Design window: {w*1e3:.0f} meV; energy variance: {var*1e6:.2f} meV^2; w^2/12: {w*w/12*1e6:.2f} meV^2")
print(f"Short-circuit heat conductance: {(K+G*S*S*T)*1e12:.1f} pW/K; part G S^2 T: {G*S*S*T*1e12:.1f} pW/K")
print(f"Effective electronic conductivity K L/(W t): {K*length/(width*thick):.3e} W/(m K)")

# Opposing flows at 1 K difference, split at the crossing energy
Th, Tc = T + 0.5, T - 0.5
b, Q = open_circuit(E, wt, Th, Tc)
cross = (b / 2 / Th + b / 2 / Tc) / (1 / Th - 1 / Tc)
# integrate each side on its own grid so that the split is sharp
up, dn = band(cross, E0 + w / 2), band(E0 - w / 2, cross)
flow = [np.sum(q * occupation_difference(x, b, Th, Tc)) for x, q in (up, dn)]
mean_E = [np.sum(q * x * occupation_difference(x, b, Th, Tc)) / f
          for (x, q), f in zip((up, dn), flow)]
close(flow[0], -flow[1], 1e-6)
close(G0 * flow[0] * (mean_E[0] - mean_E[1]), Q, 1e-6)
print(f"At 1 K difference, open-circuit V_hot - V_cold: {-b*1e6:.1f} uV")
print(f"Crossing energy above mean mu: {cross*1e3:.3f} meV")
print(f"Electron flow hot to cold above crossing: {G0*flow[0]/e:.4e} 1/s")
print(f"Electron flow cold to hot below crossing: {-G0*flow[1]/e:.4e} 1/s")
print(f"Mean energies of the two flows: {mean_E[0]*1e3:.3f} and {mean_E[1]*1e3:.3f} meV")
print(f"Difference of mean energies: {(mean_E[0]-mean_E[1])*1e3:.3f} meV; net heat flow: {Q*1e12:.2f} pW")

# Sizes of neglected effects
K_lat = kappa_lattice * width * thick / length
print(f"Lattice conductivity (rough input): {kappa_lattice:.0f} W/(m K)")
print(f"Lattice heat conductance, diffusive estimate: {K_lat*1e12:.3g} pW/K; over K: {K_lat/K:.3g}")
print(f"Figure of merit with lattice heat: {S*S*G*T/(K+K_lat):.4f}")
tau = mobility * mass / e
blur = hbar / tau / e
speed = np.sqrt(2 * e * (E0 - Ec) / mass)
print(f"Mobility (rough input): {mobility*1e4:.0f} cm2/Vs; scattering time: {tau*1e15:.1f} fs")
print(f"Lifetime broadening: {blur*1e3:.2f} meV; mean free path: {speed*tau*1e9:.1f} nm")
Ef, wf = full
soft = (np.arctan((Ef - E0 + w/2) * 2 / blur) - np.arctan((Ef - E0 - w/2) * 2 / blur)) / np.pi
Gb, Sb, vb, Kb = linear(Ef, wf * soft)
assert Kb > K
print(f"With broadened window: G {Gb*1e3:.4f} mS, S {Sb*1e6:.1f} uV/K, K {Kb*1e12:.1f} pW/K, K ratio {Kb/K:.2f}")
Gl, Sl, vl, Kl = linear(np.r_[E, Ef], np.r_[(1 - leak) * wt, leak * wf])
assert Kl > K
print(f"With {leak*100:.0f} percent transmission outside: G {Gl*1e3:.4f} mS, S {Sl*1e6:.1f} uV/K, K {Kl*1e12:.1f} pW/K, K ratio {Kl/K:.2f}")
# Holes: mirror band below the gap, fully transmitted, same mass
Eh = Ec - gap - (Ef - Ec)
Kh = linear(np.r_[E, Eh], np.r_[wt, wf])[3]
hole_share = np.sum(wf * thermal(Eh)) / np.sum(wt * thermal(E))
close(Kh, K, 1e-6)
print(f"Band gap (rough input): {gap:.1f} eV; hole share of conductance: {hole_share:.1e}")
print("PASS")
```

Output:

```
Temperature: 300 K; thermal energy kT: 25.85 meV
Channel width, length, thickness: 1000, 20, 3 nm
Effective mass: 0.20 electron masses; valleys: 1
Window centre above mu: 60 meV; above band edge: 50 meV
Modes per spin at window centre: 163.1
-df/dE at window centre: 3.149 1/eV
Seebeck coefficient, single-energy limit: -200.0 uV/K
Columns: width meV | G mS | S uV/K | rms spread meV | K pW/K | Lorenz/WF | S^2 G pW/K^2 | S^2GT/K
        2 | 0.0796 | -200.0 | 0.577 | 0.08841 | 0.000152 | 3.18 | 1.08e+04
        5 | 0.1990 | -199.8 | 1.443 | 1.38 | 0.000947 | 7.95 | 1727
       10 | 0.3980 | -199.4 | 2.881 | 11.01 | 0.00378 | 15.8 | 431.1
       20 | 0.7961 | -197.6 | 5.730 | 87.11 | 0.0149 | 31.1 | 107.1
       50 | 1.9798 | -186.4 | 13.794 | 1256 | 0.0865 | 68.8 | 16.43
      100 | 3.4847 | -165.7 | 24.160 | 6780 | 0.265 | 95.7 | 4.236
no filter | 3.7642 | -187.7 | 33.774 | 1.431e+04 | 0.519 | 133 | 2.78
Design window: 20 meV; energy variance: 32.83 meV^2; w^2/12: 33.33 meV^2
Short-circuit heat conductance: 9413.8 pW/K; part G S^2 T: 9326.7 pW/K
Effective electronic conductivity K L/(W t): 5.808e-04 W/(m K)
At 1 K difference, open-circuit V_hot - V_cold: 197.6 uV
Crossing energy above mean mu: 59.286 meV
Electron flow hot to cold above crossing: 4.0987e+10 1/s
Electron flow cold to hot below crossing: 4.0987e+10 1/s
Mean energies of the two flows: 66.273 and 53.007 meV
Difference of mean energies: 13.266 meV; net heat flow: 87.11 pW
Lattice conductivity (rough input): 10 W/(m K)
Lattice heat conductance, diffusive estimate: 1.5e+06 pW/K; over K: 1.72e+04
Figure of merit with lattice heat: 0.0062
Mobility (rough input): 1000 cm2/Vs; scattering time: 113.7 fs
Lifetime broadening: 5.79 meV; mean free path: 33.7 nm
With broadened window: G 0.7613 mS, S -193.8 uV/K, K 278.0 pW/K, K ratio 3.19
With 1 percent transmission outside: G 0.8257 mS, S -197.2 uV/K, K 230.4 pW/K, K ratio 2.65
Band gap (rough input): 1.3 eV; hole share of conductance: 2.2e-21
PASS
```
